\section*{Why thermal diffusion vanishes for an inverse fourth-power potential}

A temperature gradient can hold a gas mixture at a nonuniform composition. We derive the factor that measures this effect from the Boltzmann equation, and then find how it depends on the steepness of the repulsion between unlike molecules. At each prompt marked \textbf{Predict}, write down an answer before reading on.

\subsection*{1. Premises and conventions}

\begin{enumerate}
\item The gas is a dilute binary mixture of classical point particles without internal states, with masses $m_1,m_2$ and number densities $n_1,n_2$. They collide elastically through central potentials and obey the Boltzmann equation. No external force acts.
\item The gas is steady between impermeable walls, so the particle flux of each species is zero. Temperature and composition depend on $z$ and vary little over a mean free path. We work many mean free paths from the walls and to first order in the gradients.
\item The distribution functions are taken in the first Chapman--Enskog approximation for thermal diffusion, defined in Section 2.
\item Unlike molecules repel with the potential $\Phi(r)=\kappa r^{-\nu}$, where $\kappa>0$ and $\nu>2$. Thus $\nu$ is the exponent of the potential, and the force falls as $r^{-\nu-1}$. This premise enters in Section 8. The like-pair potentials may be any whose collision integrals, defined in Section 5, are finite and positive.
\end{enumerate}

Write $n=n_1+n_2$, $x_i=n_i/n$, $p_i=n_ik_BT$ and $p=p_1+p_2$. The mass ratios are $M_i=m_i/(m_1+m_2)$, so that $M_1+M_2=1$, and the reduced mass is $\mu=m_1M_2=m_2M_1$. The thermal diffusion factor $\alpha_T$ is defined by the composition gradient in the state of zero flux:
\begin{equation}
\frac{dx_1}{dz}=-\alpha_T\,x_1x_2\,\frac{d\ln T}{dz}.
\label{def}
\end{equation}
With this convention, $\alpha_T>0$ means that species 1 is enriched on the cold side.

\subsection*{2. The distribution functions}

Let $\mathbf c_i$ be a molecular velocity and $\mathbf W_i=\mathbf c_i\sqrt{m_i/2k_BT}$. We write $f_i=f_i^0(1+\phi_i)$, where $\phi_i$ is of first order in the gradients and
\begin{equation}
f_i^0=n_i\left(\frac{m_i}{2\pi k_BT}\right)^{3/2}e^{-W_i^2}
\end{equation}
is the local Maxwellian. Since $f_i^0\propto p_iT^{-5/2}e^{-W_i^2}$ and $W_i^2\propto1/T$ at fixed velocity,
\begin{equation}
\frac{\partial\ln f_i^0}{\partial z}=\frac{d\ln p_i}{dz}+\left(W_i^2-\tfrac52\right)\frac{d\ln T}{dz}.
\label{drive}
\end{equation}
Angle brackets will denote averages over normalised Maxwellians. The Gaussian moments are $\langle W_z^2\rangle=\frac12$, $\langle W^2\rangle=\frac32$, $\langle W^4\rangle=\frac{15}4$ and $\langle W^6\rangle=\frac{105}8$. Isotropy lets us replace $W_z^2$ by $W^2/3$ in an average, which gives
\begin{equation}
\left\langle W_z^2\left(W^2-\tfrac52\right)\right\rangle=0,\qquad
\left\langle W_z^2\left(W^2-\tfrac52\right)^2\right\rangle=\tfrac54.
\label{gauss}
\end{equation}

The linear response to a gradient along $z$ has the form $W_{iz}$ times a function of $W_i^2$. The approximation of premise 3 keeps two terms of this kind, $W_{iz}$ and $W_{iz}(W_i^2-\frac52)$, and requires the moments of the Boltzmann equation with these same two functions to hold.

\begin{quote}
\textbf{Predict.} Which of the two terms survives when the particle flux is zero, and what does it transport?
\end{quote}

The particle flux is $n_i\langle c_{iz}\phi_i\rangle$. By the first average in \eqref{gauss}, the second term contributes nothing to it, so zero flux removes the first term. We are left with
\begin{equation}
\phi_i=a_i\psi_{iz},\qquad \boldsymbol\psi_i=\mathbf W_i\left(W_i^2-\tfrac52\right).
\label{trial}
\end{equation}
By the second average, this term carries the heat flux $q_i=\frac54p_i\sqrt{2k_BT/m_i}\,a_i$. The unknowns are now $a_1$, $a_2$ and the composition gradient.

\subsection*{3. Moments of the Boltzmann equation}

Take a function $\eta$ of the velocity of a molecule of species $i$. Collisions with species $j$ change its total per unit volume at the rate
\begin{equation}
\iint f_if_j\,g\left(\int\Delta\eta\,d\sigma\right)d^3c_i\,d^3c_j.
\label{transfer}
\end{equation}
Here $g$ is the magnitude of $\mathbf g=\mathbf c_i-\mathbf c_j$, the symbol $\Delta$ means the value after the collision minus the value before, and $d\sigma=b\,db\,d\epsilon$ with impact parameter $b$ and azimuth $\epsilon$. For $j=i$, the two velocities belong to two molecules of the same species.

\begin{quote}
\textbf{Predict.} Insert $f_if_j=f_i^0f_j^0(1+\phi_i+\phi_j)$. What happens to each factor when a collision is replaced by its inverse?
\end{quote}

Energy conservation leaves $f_i^0f_j^0$ unchanged. The speed $g$ and the integration measure are also unchanged, while $\Delta\eta$ reverses sign and each $\phi$ takes its value after the collision. Averaging the two forms of the integral removes the term without $\phi$ and replaces $\phi_i+\phi_j$ by $-\frac12(\Delta\phi_i+\Delta\phi_j)$. To first order, the streaming side of the steady Boltzmann equation is $c_{iz}\,\partial f_i^0/\partial z$. Its moment with $\eta$ therefore obeys
\begin{equation}
n_i\left\langle\eta\,c_{iz}\frac{\partial\ln f_i^0}{\partial z}\right\rangle
=-\sum_jn_in_j\,[\Delta\eta\,(\Delta\phi_i+\Delta\phi_j)]_{ij},
\label{moment}
\end{equation}
where square brackets are reserved for the collision average
\begin{equation}
[Z]_{ij}=\tfrac12\left\langle g\int Z\,d\sigma\right\rangle.
\end{equation}
A bracket without subscripts will refer to the unlike pair.

\subsection*{4. One collision in the centre-of-mass frame}

Define the scaled centre-of-mass and relative velocities
\begin{equation}
\mathbf X=\sqrt{\frac{m_1+m_2}{2k_BT}}\,(M_1\mathbf c_1+M_2\mathbf c_2),\qquad
\mathbf y=\sqrt{\frac{\mu}{2k_BT}}\,\mathbf g.
\end{equation}
Solving for the molecular velocities gives
\begin{equation}
\mathbf W_1=\sqrt{M_1}\,\mathbf X+\sqrt{M_2}\,\mathbf y,\qquad
\mathbf W_2=\sqrt{M_2}\,\mathbf X-\sqrt{M_1}\,\mathbf y.
\end{equation}
This transformation is orthogonal, so $\mathbf X$ and $\mathbf y$ are independent Gaussian vectors with the same moments as $\mathbf W$. A collision preserves $\mathbf X$ and turns $\mathbf y$ through the deflection angle $\chi$ into a vector $\mathbf y'$ of equal length. Hence $|\Delta\mathbf y|^2=2y^2(1-\cos\chi)$.

To find $\Delta\boldsymbol\psi_1$, multiply $\mathbf W_1$ by
\begin{equation}
W_1^2-\tfrac52=M_1\left(X^2-\tfrac52\right)+M_2\left(y^2-\tfrac52\right)+2\sqrt{M_1M_2}\,\mathbf X\cdot\mathbf y.
\end{equation}
The terms in which $\mathbf X$ multiplies a function of $X^2$ or $y^2$ do not change in the collision. The changes of the others form three vectors:
\begin{align}
\mathbf P&=\left(y^2-\tfrac52\right)\Delta\mathbf y,\\
\mathbf U&=\left(X^2-\tfrac52\right)\Delta\mathbf y+2\mathbf X\,(\mathbf X\cdot\Delta\mathbf y),\\
\mathbf V&=\mathbf y'(\mathbf X\cdot\mathbf y')-\mathbf y\,(\mathbf X\cdot\mathbf y).
\end{align}
For species 2 we exchange $M_1$ with $M_2$ and reverse $\mathbf y$ and $\mathbf y'$. The results are
\begin{equation}
\begin{aligned}
\Delta\boldsymbol\psi_1&=M_2^{3/2}\mathbf P+M_1M_2^{1/2}\mathbf U+2M_1^{1/2}M_2\mathbf V,\\
\Delta\boldsymbol\psi_2&=-M_1^{3/2}\mathbf P-M_2M_1^{1/2}\mathbf U+2M_2^{1/2}M_1\mathbf V.
\end{aligned}
\label{split}
\end{equation}

\begin{quote}
\textbf{Predict.} Which of $\mathbf P$, $\mathbf U$ and $\mathbf V$ survives an average over $\mathbf X$? Do any products of two different ones survive?
\end{quote}

The vector $\mathbf P$ does not contain $\mathbf X$, so it survives. The mean of $\mathbf U$ is $(\frac32-\frac52+1)\Delta\mathbf y=0$, and $\mathbf V$ is odd in $\mathbf X$. Their products with $\mathbf P$ therefore average to zero, and so does $\mathbf U\cdot\mathbf V$, which is odd. For the squares, the Gaussian moments give
\begin{equation}
\begin{aligned}
\langle U^2\rangle_X&=\left\langle\left(X^2-\tfrac52\right)^2+\tfrac43X^2\left(X^2-\tfrac52\right)+\tfrac43X^4\right\rangle|\Delta\mathbf y|^2
=\tfrac{15}2|\Delta\mathbf y|^2,\\
\langle V^2\rangle_X&=y^4-(\mathbf y\cdot\mathbf y')^2=y^4(1-\cos^2\chi).
\end{aligned}
\end{equation}

\subsection*{5. Collision integrals}

The remaining averages involve the transport cross sections and the collision integrals, defined by
\begin{align}
Q^{(l)}(g)&=2\pi\int_0^\infty(1-\cos^l\chi)\,b\,db,\\
\Omega^{(l,s)}&=\sqrt{\frac{k_BT}{2\pi\mu}}\int_0^\infty e^{-y^2}y^{2s+3}Q^{(l)}\,dy.
\label{omega}
\end{align}
The length $y$ has the probability density $4\pi^{-1/2}y^2e^{-y^2}$, and $g=y\sqrt{2k_BT/\mu}$. It follows that $\langle g\,y^{2s}Q^{(l)}\rangle=8\Omega^{(l,s)}$. We abbreviate $w=\frac83\Omega^{(1,1)}$ and define three ratios:
\begin{equation}
A^*=\frac{\Omega^{(2,2)}}{2\Omega^{(1,1)}},\qquad
B^*=\frac{5\Omega^{(1,2)}-\Omega^{(1,3)}}{3\Omega^{(1,1)}},\qquad
C^*=\frac{\Omega^{(1,2)}}{3\Omega^{(1,1)}}.
\label{ratios}
\end{equation}

The collision average is isotropic, so a product of two $z$ components may be replaced by one third of the scalar product. For example,
\begin{equation}
[\Delta y_z\,P_z]=\tfrac16\left\langle2g\,y^2\left(y^2-\tfrac52\right)Q^{(1)}\right\rangle
=\tfrac83\left(\Omega^{(1,2)}-\tfrac52\Omega^{(1,1)}\right)=\tfrac w2\,(6C^*-5).
\label{key}
\end{equation}
The same rule, applied to the three squares, gives
\begin{equation}
\begin{aligned}
{}[P_z^2]&=\tfrac83\left(\Omega^{(1,3)}-5\Omega^{(1,2)}+\tfrac{25}4\Omega^{(1,1)}\right)=w\left(\tfrac{25}4-3B^*\right),\\
[U_z^2]&=20\,\Omega^{(1,1)}=\tfrac{15}2w,\qquad
[V_z^2]=\tfrac43\Omega^{(2,2)}=wA^*.
\end{aligned}
\label{squares}
\end{equation}

\subsection*{6. The momentum balance}

\begin{quote}
\textbf{Predict.} Put $\eta=m_1c_{1z}$ in \eqref{moment}. Do collisions between like molecules contribute? Which of the brackets just computed will appear?
\end{quote}

Like collisions conserve the momentum of their own species, so they drop out. An unlike collision changes $\eta$ by $\mu\Delta g_z=\sqrt{2\mu k_BT}\,\Delta y_z$. This change does not contain $\mathbf X$, so it selects the $\mathbf P$ terms of \eqref{split}, and the bracket that appears is \eqref{key}. By \eqref{drive} and \eqref{gauss}, the left side of \eqref{moment} is $dp_1/dz$. Thus
\begin{equation}
\frac{dp_1}{dz}=-n_1n_2\sqrt{2\mu k_BT}\;\frac w2\,(6C^*-5)\left(M_2^{3/2}a_1-M_1^{3/2}a_2\right).
\label{force}
\end{equation}
Species 2 receives the opposite force, so $p$ is uniform and $dp_1/dz=p\,dx_1/dz$. Equation \eqref{force} says that the heat fluxes produce a force between the species, which a partial-pressure gradient balances. The factor $6C^*-5$ in this force belongs to the unlike pair.

\subsection*{7. The heat-flux balance}

A zero of $6C^*-5$ gives a zero of $\alpha_T$ provided that $a_1$ and $a_2$ stay finite. To find them, put $\eta=\psi_{iz}$ in \eqref{moment}. Equations \eqref{split} and \eqref{squares} give
\begin{equation}
\begin{gathered}
{}[(\Delta\psi_{1z})^2]=wM_2L_1,\qquad[(\Delta\psi_{2z})^2]=wM_1L_2,\\
[\Delta\psi_{1z}\,\Delta\psi_{2z}]=-w(M_1M_2)^{3/2}E,
\end{gathered}
\label{brackets}
\end{equation}
where
\begin{equation}
L_1=M_2^2\left(\tfrac{25}4-3B^*\right)+\tfrac{15}2M_1^2+4M_1M_2A^*,\qquad
E=\tfrac{55}4-3B^*-4A^*,
\end{equation}
and $L_2$ follows from $L_1$ by exchanging the indices.

For a like collision, set both mass ratios equal to $\frac12$ in \eqref{split}. The sum of the two changes is then $\sqrt2\,\mathbf V$, and either change contains $\mathbf V/\sqrt2$. The like-pair bracket is consequently $[V_z^2]_{ii}=\frac43\Omega_{ii}^{(2,2)}$, where $\Omega_{ii}^{(2,2)}$ is \eqref{omega} evaluated with the like-pair potential and the reduced mass $m_i/2$. We write this bracket as $wA_i$, with $A_i=\Omega_{ii}^{(2,2)}/2\Omega^{(1,1)}$. Using \eqref{gauss} on the left of \eqref{moment} and dividing by $n_1$, we obtain
\begin{equation}
\frac54\sqrt{\frac{2k_BT}{m_1}}\,\frac{d\ln T}{dz}
=-nw\left\{(x_1A_1+x_2M_2L_1)\,a_1-x_2(M_1M_2)^{3/2}E\,a_2\right\}.
\end{equation}
Species 2 obeys the same equation with the indices exchanged. Introduce dimensionless unknowns $h_1$ and $h_2$ through
\begin{equation}
a_1=-\frac{Kh_1}{\sqrt{M_2}},\qquad a_2=-\frac{Kh_2}{\sqrt{M_1}},\qquad
K=\frac5{4nw}\sqrt{\frac{2k_BT}\mu}\,\frac{d\ln T}{dz}.
\label{scale}
\end{equation}
Because $m_1=\mu/M_2$ and $m_2=\mu/M_1$, the two equations become
\begin{equation}
H_1h_1-x_2M_1M_2E\,h_2=1,\qquad H_2h_2-x_1M_1M_2E\,h_1=1,
\end{equation}
with $H_1=x_1A_1/M_2+x_2L_1$ and $H_2=x_2A_2/M_1+x_1L_2$. Cramer's rule gives
\begin{equation}
h_1=\frac{H_2+x_2M_1M_2E}D,\qquad h_2=\frac{H_1+x_1M_1M_2E}D,
\label{hsol}
\end{equation}
where $D=H_1H_2-x_1x_2(M_1M_2E)^2$.

\begin{quote}
\textbf{Predict.} Could $D$ vanish and so cancel a zero of $6C^*-5$? Consider what kind of averages appear in \eqref{brackets}.
\end{quote}

It cannot. The first two brackets in \eqref{brackets} are mean squares that contain a positive $\mathbf U$ term, so $L_1$ and $L_2$ are positive. The Cauchy--Schwarz inequality for the third gives $(M_1M_2E)^2\le L_1L_2$. Expanding the determinant,
\begin{equation}
D=\frac{x_1^2A_1L_2}{M_2}+\frac{x_2^2A_2L_1}{M_1}
+x_1x_2\left\{\frac{A_1A_2}{M_1M_2}+L_1L_2-(M_1M_2E)^2\right\}>0.
\end{equation}

Now insert \eqref{scale} into \eqref{force}. The factor $w$ cancels, and the two square roots multiply to $2k_BT$. Comparison with \eqref{def} yields
\begin{equation}
\alpha_T=\tfrac54\,(6C^*-5)\,(M_1h_2-M_2h_1).
\end{equation}
Substitute \eqref{hsol} and collect the terms in $x_1$ and $x_2$, using $L_1-M_2^2E=\frac{15}2(M_1-M_2)+4M_2A^*$ and its counterpart with the indices exchanged. The result is
\begin{equation}
\alpha_T=(6C^*-5)\,F,\qquad F=\frac54\,\frac{x_1S_1-x_2S_2}D,
\label{alpha}
\end{equation}
with
\begin{equation}
\begin{aligned}
S_1&=\frac{M_1}{M_2}A_1-4M_1M_2A^*+\tfrac{15}2M_2(M_1-M_2),\\
S_2&=\frac{M_2}{M_1}A_2-4M_1M_2A^*-\tfrac{15}2M_1(M_1-M_2).
\end{aligned}
\end{equation}
Since $D>0$, the factor $F$ is finite at every composition.

\subsection*{8. The inverse-power potential}

\begin{quote}
\textbf{Predict.} For $\Phi=\kappa r^{-\nu}$, one length can be formed from $\kappa$ and the collision energy. How must $Q^{(l)}$ depend on $g$?
\end{quote}

That length is the distance of closest approach in a head-on collision, $\ell=(2\kappa/\mu g^2)^{1/\nu}$. Conservation of energy and angular momentum gives the deflection angle as an integral over $u=b/r$. With $\beta=b/\ell$, the ratio of $\Phi$ to the collision energy $\mu g^2/2$ is $(u/\beta)^\nu$, so
\begin{equation}
\chi=\pi-2\int_0^{u_0}\frac{du}{\sqrt{1-u^2-(u/\beta)^\nu}},
\label{chi}
\end{equation}
where $u_0$ is the positive zero of the expression under the root. At fixed $\beta$, this angle is independent of $g$. Therefore
\begin{equation}
Q^{(l)}=\pi\ell^2I_l(\nu)\propto g^{-4/\nu},\qquad
I_l(\nu)=2\int_0^\infty(1-\cos^l\chi)\,\beta\,d\beta.
\label{cross}
\end{equation}
At large $\beta$ the deflection is of first order in the potential, $\chi\propto\beta^{-\nu}$. The integrand then falls as $\beta^{1-2\nu}$, and $I_l$ converges under premise 4.

Let $d=(\kappa/k_BT)^{1/\nu}$ be the distance at which $\Phi=k_BT$. Since $\mu g^2/2=k_BTy^2$, we have $\ell^2=d^2y^{-4/\nu}$. The substitution $t=y^2$ turns \eqref{omega} into Euler's gamma integral:
\begin{equation}
\Omega^{(l,s)}=\frac{\pi d^2I_l}2\sqrt{\frac{k_BT}{2\pi\mu}}\;\Gamma\!\left(s+2-\frac2\nu\right).
\label{power}
\end{equation}

\begin{quote}
\textbf{Predict.} Do you need the value of $I_1$ to find $C^*$? Use $\Gamma(t+1)=t\,\Gamma(t)$ to locate the zero of $6C^*-5$.
\end{quote}

Both integrals in $C^*$ have $l=1$, so $I_1$ cancels together with $d$ and the temperature. From \eqref{ratios},
\begin{equation}
C^*=\frac13\left(3-\frac2\nu\right),\qquad
B^*=C^*\left(1+\frac2\nu\right),\qquad
A^*=\frac{3C^*I_2}{2I_1}.
\end{equation}
Hence $6C^*-5=6-4/\nu-5$, and \eqref{alpha} becomes
\begin{equation}
\boxed{\;\alpha_T=\left(1-\frac4\nu\right)F.\;}
\label{result}
\end{equation}

Under premises 1 to 4, thermal diffusion vanishes at $\nu=4$, whatever the masses, the composition, the temperature and the like-pair potentials. Now vary $\nu$ with those quantities and $d$ held fixed. The cross sections, and with them $F$, are continuous in $\nu$. Thus $\alpha_T$ changes sign at $\nu=4$ provided that $x_1S_1\ne x_2S_2$ there. The proviso is needed: for equal masses and three identical potentials, $A_1=A_2=A^*$ and $S_1=S_2=0$.

\subsection*{9. The reason for the zero}

\begin{quote}
\textbf{Predict.} Would the zero at $\nu=4$ move if more terms were kept in $\phi_i$? Look at the product $gQ^{(1)}$.
\end{quote}

Averaged over the azimuth, the change of $\mathbf g$ in a collision is $-(1-\cos\chi)\,\mathbf g$. Use this in \eqref{transfer} with $\eta=m_1c_{1z}$. The left side of the momentum balance did not involve the trial function \eqref{trial}, so for any $\phi_i$
\begin{equation}
\frac{dp_1}{dz}=-\mu\iint f_1f_2\;gQ^{(1)}(g)\,(c_{1z}-c_{2z})\,d^3c_1\,d^3c_2.
\end{equation}
By \eqref{cross}, the weight $gQ^{(1)}$ is proportional to $g^{1-4/\nu}$. It favours fast pairs for $\nu>4$ and slow pairs for $\nu<4$. At $\nu=4$ it is a constant and can be taken outside the integral, leaving
\begin{equation}
\frac{dp_1}{dz}=-\mu\,gQ^{(1)}\,n_1n_2\,(\bar c_{1z}-\bar c_{2z}),
\end{equation}
where the bars denote the mean velocities of the two species. Both are zero by premise 2, so the composition is uniform whatever heat fluxes flow. The zero at $\nu=4$ therefore follows from premises 1, 2 and 4 without the truncation of premise 3.

\subsection*{10. A model of arsine in hydrogen}

Let species 1 be AsH$_3$, with $m_1=77.95$ amu, and species 2 be H$_2$, with $m_2=2.016$ amu, both treated as point particles. Take $T=900$ K and an arsine mole fraction $x_1=0.01$. All three pair potentials are inverse powers with an assumed exponent of 8. The assumed distances at which they equal $k_BT$ are 0.40 nm for AsH$_3$--AsH$_3$, 0.32 nm for AsH$_3$--H$_2$ and 0.24 nm for H$_2$--H$_2$. The results below belong to this model.

The mass ratios are $M_1=0.9748$ and $M_2=0.0252$. Numerical integration of \eqref{chi} and \eqref{cross} gives $I_1=1.08$ and $I_2=0.935$. Applying \eqref{power} to each pair, we find $A^*=1.19$, $B^*=1.15$, $A_1=0.419$ and $A_2=0.937$. These lead to $S_1=16.2$, $S_2=-7.04$ and $D=7.19$.

\begin{quote}
\textbf{Predict.} On which side does arsine gather? What happens if the unlike-pair exponent is lowered to 4 and then to 3, with the three distances and the like-pair potentials unchanged?
\end{quote}

Recomputing $I_1$ and $I_2$ of the unlike pair for each exponent, we obtain from \eqref{alpha} and \eqref{result}:

\begin{center}
\begin{tabular}{ccccc}
\hline
$\nu$ & $A^*$ & $6C^*-5$ & $F$ & $\alpha_T$\\
\hline
8 & 1.19 & 0.500 & 1.24 & 0.620\\
4 & 1.29 & 0 & 1.14 & 0\\
3 & 1.32 & -0.333 & 1.11 & -0.370\\
\hline
\end{tabular}
\end{center}

At $\nu=4$ the model has $S_1=17.7$ and $S_2=-7.04$. The first is positive and the second negative, so $F>0$ there and the sign change occurs at every composition. For $\nu=8$ and a temperature gradient of 100 K/cm along $z$, equation \eqref{def} gives
\begin{equation}
\frac{d}{dz}\ln\frac{x_1}{x_2}=-\frac{\alpha_T}T\frac{dT}{dz}=-0.0688\ \mathrm{cm}^{-1}.
\end{equation}
The model's arsine is thus enriched on the cold side for $\nu=8$, has a uniform mole fraction for $\nu=4$, and is enriched on the hot side for $\nu=3$.